## Inductance from conductivity modulation

When the forward current through a p-i-n diode rises, the stored carriers follow with a delay set by their lifetime. The resistance of the base therefore falls after the current has risen. This section derives the impedance produced by that delay and the condition under which it outweighs the diffusion capacitance of the junctions.

### Premises and conventions

The undoped base extends from $x=0$ at the p⁺ region to $x=W$ at the n⁺ region and has cross-section $A$. Current $I>0$ flows in the $+x$ direction, $q>0$ is the elementary charge, and $V_T=kT/q$. Small signals vary as $e^{j\omega t}$, so a positive reactance is inductive. The model rests on these premises:

1. The base is neutral and has no net doping, so the electron and hole densities are equal, $n=p$.
2. The density is uniform in the base, $n=n(t)$. This premise is relaxed to a fixed nonuniform shape further on.
3. The mobilities $\mu_n,\mu_p$ and the lifetime $\tau$ are constants, and the Einstein relations $D_{n,p}=V_T\,\mu_{n,p}$ hold.
4. The electron current vanishes at $x=0$ and the hole current vanishes at $x=W$, so all recombination takes place in the base.
5. Displacement current, depletion-layer charging and the resistance of the end regions are left out.
6. Carriers obey Boltzmann statistics. Holes are in quasi-equilibrium across the p⁺-i junction, electrons across the i-n⁺ junction, and the majority densities in the end regions stay at their doping values $N_A$ and $N_D$.

The abbreviation $\mu_s=\mu_n+\mu_p$ is used throughout.

### Charge balance

The stored hole charge is $Q=qA\int_0^W p\,dx$. The hole continuity equation is

$$
\frac{\partial p}{\partial t}=-\frac1q\frac{\partial J_p}{\partial x}-\frac p\tau .
$$

Multiplication by $qA$ and integration over the base give

$$
\frac{dQ}{dt}=A\,[J_p(0)-J_p(W)]-\frac Q\tau .
$$

By premise 4, $AJ_p(0)=I$ and $J_p(W)=0$. Hence

$$
\frac{dQ}{dt}=I-\frac Q\tau . \tag{1}
$$

In the steady state with current $I_0$ the charge is $Q_0=I_0\tau$.

### Voltage across the base

For a uniform density there is no diffusion current, and the total current is $I=qA\mu_s nE$. With $Q=qAWn$, the voltage across the base is

$$
V_b=EW=\frac{IW}{qA\mu_s n}=\frac{I\,W^2}{\mu_s Q}. \tag{2}
$$

In the steady state $Q_0=I_0\tau$ gives $V_{b0}=W^2/(\mu_s\tau)$, which does not depend on the current. The ratio of voltage to current is nevertheless finite:

$$
R_0=\frac{V_{b0}}{I_0}=\frac{W^2}{\mu_s\tau I_0}. \tag{3}
$$

### Small-signal impedance of the base

Let $I=I_0+\tilde I e^{j\omega t}$ and $Q=Q_0+\tilde Q e^{j\omega t}$, and keep terms of first order. Equation (1) becomes $j\omega\tilde Q=\tilde I-\tilde Q/\tau$, so that

$$
\tilde Q=\frac{\tau\,\tilde I}{1+j\omega\tau}. \tag{4}
$$

The first-order change of (2) has one term from the current and one from the charge:

$$
\tilde V_b=\frac{W^2}{\mu_sQ_0}\,\tilde I-\frac{I_0W^2}{\mu_sQ_0^2}\,\tilde Q .
$$

With $Q_0=I_0\tau$, the first coefficient is $R_0$ and the second is $R_0/\tau$. Therefore

$$
\tilde V_b=R_0\left(\tilde I-\frac{\tilde Q}{\tau}\right)
=R_0\left(1-\frac{1}{1+j\omega\tau}\right)\tilde I ,
$$

and the base impedance is

$$
Z_b=R_0\,\frac{j\omega\tau}{1+j\omega\tau}. \tag{5}
$$

Its reciprocal separates into two admittances:

$$
\frac1{Z_b}=\frac1{R_0}+\frac1{j\omega R_0\tau}.
$$

The base thus acts as the resistance $R_0$ in parallel with the inductance

$$
L=R_0\tau=\frac{W^2}{\mu_s I_0}. \tag{6}
$$

The lifetime cancels in $L$. For $\omega\tau\to0$ the charge follows the current and $Z_b\to0$, in accordance with the current-independent $V_{b0}$. For $\omega\tau\to\infty$ the charge stays at $Q_0$ and $Z_b\to R_0$. No magnetic energy enters the derivation: the inductive phase comes from the delayed change of conductivity.

### Contribution of the two junctions

Let $\phi$ be the electrostatic potential, with values $\phi_p$ and $\phi_n$ in the p⁺ and n⁺ regions. Quasi-equilibrium of holes at the first junction and of electrons at the second gives

$$
\phi(0)-\phi_p=V_T\ln\frac{N_A}{p(0)},\qquad
\phi_n-\phi(W)=V_T\ln\frac{N_D}{n(W)} .
$$

Across the base $\phi(W)-\phi(0)=-V_b$. The sum of the three steps is

$$
\phi_n-\phi_p=V_T\ln\frac{N_AN_D}{p(0)\,n(W)}-V_b .
$$

In equilibrium the same difference is $V_T\ln(N_AN_D/n_i^2)$, where $n_i$ is the intrinsic density. The applied forward voltage is the amount by which $\phi_n-\phi_p$ lies below its equilibrium value:

$$
V=V_T\ln\frac{p(0)\,n(W)}{n_i^2}+V_b . \tag{7}
$$

For a uniform density the logarithmic term is $V_j=2V_T\ln(n/n_i)$. Since $n\propto Q$, its first-order change is $\tilde V_j=2V_T\,\tilde Q/Q_0$. Equation (4) and $Q_0=I_0\tau$ then give

$$
Z_j=\frac{R_j}{1+j\omega\tau},\qquad R_j=\frac{2V_T}{I_0}. \tag{8}
$$

This is $R_j$ in parallel with the diffusion capacitance $C=\tau/R_j$.

### Condition for a net inductive diode

The voltages add, so $Z=Z_b+Z_j$. Multiplying numerator and denominator by $1-j\omega\tau$ yields

$$
Z=\frac{R_j+R_0\,\omega^2\tau^2}{1+\omega^2\tau^2}
+j\,(R_0-R_j)\,\frac{\omega\tau}{1+\omega^2\tau^2}. \tag{9}
$$

The sign of the reactance is the same at every frequency $\omega>0$. It is positive if $R_0>R_j$, that is, if

$$
\boxed{\;\frac{W^2}{(\mu_n+\mu_p)\,\tau}>\frac{2kT}{q}\;} \tag{10}
$$

The current has cancelled: the steady voltage across the base must exceed $2kT/q$. Three consequences follow from (9).

- To first order in $\omega$, $Z=R_j+j\omega(R_0-R_j)\tau$. The net series inductance at low frequency is therefore $L-R_j\tau$, which is smaller than $L$.
- Since $(1-\omega\tau)^2\ge0$, the factor $\omega\tau/(1+\omega^2\tau^2)$ is at most $1/2$, reached at $\omega\tau=1$. The largest reactance of an inductive diode is $(R_0-R_j)/2$.
- If $R_0=R_j$, then $Z=R_0$ at all frequencies.

### Base width and ambipolar diffusion length

With $n=p$, the two continuity equations can be combined so that the field drops out. Multiplying the electron equation by $\mu_p$ and the hole equation by $\mu_n$ and adding them gives

$$
\frac{\partial n}{\partial t}=D_a\frac{\partial^2 n}{\partial x^2}-\frac n\tau,\qquad
D_a=\frac{2V_T\,\mu_n\mu_p}{\mu_n+\mu_p}. \tag{11}
$$

The ambipolar diffusion length is $L_a=\sqrt{D_a\tau}$. Dividing (10) by $L_a^2$ turns the criterion into

$$
\frac{W}{L_a}>\frac{\mu_n+\mu_p}{\sqrt{\mu_n\mu_p}}\ \ge\ 2 . \tag{12}
$$

The last step is $(\sqrt{\mu_n}-\sqrt{\mu_p})^2\ge0$. In the uniform model a net inductive diode therefore has $W>2L_a$.

### A nonuniform profile of fixed shape

A uniform, nonzero density does not satisfy the steady form of (11), $D_an''=n/\tau$. Premise 2 is now replaced by

$$
n(x,t)=\bar n(t)\,f(x/W),\qquad \int_0^1 f(\xi)\,d\xi=1,\qquad f>0 ,
$$

with a shape $f$ that does not change in time. Equation (1) is unaffected, and $Q=qAW\bar n$. Diffusion now contributes to the current, and the field is

$$
E=\frac{I}{qA\mu_s n}-V_T\,\frac{\mu_n-\mu_p}{\mu_s}\,\frac{1}{n}\frac{\partial n}{\partial x}.
$$

The second term integrates to a multiple of $\ln[f(1)/f(0)]$, which is constant in time and drops out of the small-signal response. The first term gives

$$
\frac{S\,I\,W^2}{\mu_sQ},\qquad S=\int_0^1\frac{d\xi}{f(\xi)} . \tag{13}
$$

In the logarithm of (7), $p(0)\,n(W)=\bar n^2f(0)f(1)$, so $Z_j$ is unchanged. All small-signal results hold with $R_0\to SR_0$ and $L\to SL$. The Cauchy–Schwarz inequality gives

$$
1=\left(\int_0^1\sqrt f\,\frac1{\sqrt f}\,d\xi\right)^2\le\int_0^1 f\,d\xi\int_0^1\frac{d\xi}{f}=S .
$$

A diode that satisfies (10) is therefore net inductive for every fixed shape.

A suitable $f$ is the steady solution of (11). At $x=0$, $J_n=0$ requires $nE=-V_Tn'$, so the current density is $J=J_p=-2qD_pn'(0)$. At $x=W$, $J_p=0$ requires $nE=V_Tn'$, so $J=J_n=2qD_nn'(W)$. With $w=W/L_a$, the normalised solution is

$$
f(\xi)=\frac{w\,[\mu_n\cosh w(1-\xi)+\mu_p\cosh w\xi]}{(\mu_n+\mu_p)\sinh w}. \tag{14}
$$

Keeping this shape at finite frequency is a premise: for a small signal, (11) becomes $D_a\tilde n''=(1/\tau+j\omega)\tilde n$, whose characteristic length is $L_a/\sqrt{1+j\omega\tau}$ instead of $L_a$.

### Numerical illustration: a GaAs p-i-n diode with $W>L_a$

Consider a model GaAs diode at 300 K with a base width of 40 µm and a forward current of 10 mA. The assumed parameters are $\mu_n=$ 8000 cm²/(V s), $\mu_p=$ 400 cm²/(V s), $\tau=$ 20 ns and $A=$ 10⁻⁴ cm². The static dielectric constant of GaAs is 12.87 (compiled value, 300 K, Rakita 2019).

**Lengths.** Equation (11) gives $L_a=$ 6.28 µm, so $W/L_a=$ 6.37. The right side of (12) is 4.70, which corresponds to a threshold width of 29.5 µm. The base is wider than this threshold, and the diode is net inductive.

**Uniform model.** The steady base voltage is 95.2 mV, compared with $2kT/q=$ 51.7 mV. The circuit elements are

| Quantity | Value |
|---|---|
| $R_0$ | 9.52 Ω |
| $L=R_0\tau$ | 190 nH |
| $R_j$ | 5.17 Ω |
| Net low-frequency inductance $(R_0-R_j)\tau$ | 87.1 nH |

The reactance is largest at the frequency $1/(2\pi\tau)=$ 7.96 × 10⁶ Hz. There $Z=(R_0+R_j)/2+j(R_0-R_j)/2$, with a real part of 7.35 Ω and a reactance of 2.18 Ω.

**Displacement current.** The mean density is $n=I_0\tau/(qAW)=$ 3.12 × 10¹⁵ cm⁻³. In the uniform model, the ratio of the displacement current to the ohmic current driven by the same alternating field is $\omega\varepsilon_r\varepsilon_0/(q\mu_sn)$. At $\omega\tau=1$ it equals 1.4 × 10⁻⁵, which supports leaving out the displacement current in the base at this frequency.

**Fixed steady profile.** Numerical integration of (13) with the shape (14) gives $S=$ 3.80. The base resistance becomes $SR_0=$ 36.2 Ω and the parallel inductance $SL=$ 724 nH. The net low-frequency inductance rises to $(SR_0-R_j)\tau=$ 621 nH. With either profile this model diode is inductive.